# The point-nucleus assumption in the action of $X$ on the 1s state

## Conventions and the point-nucleus result

We set $\hbar=c=1$. An electron of mass $m$ moves in the potential energy $V(r)$ of a fixed spherical nucleus of charge $Ze$, with no magnetic field. Its energy $E$ includes the rest energy. The large and small components of the Dirac spinor obey

$$\boldsymbol\sigma\cdot\mathbf p\,\psi_S=(E-V-m)\psi_L,\qquad \boldsymbol\sigma\cdot\mathbf p\,\psi_L=(E-V+m)\psi_S. \tag{1}$$

The decoupling operator $X$ of two-component theory is defined by $\psi_S=X\psi_L$ for the electronic solutions. The weights $w_L$ and $w_S$ are the squared norms of the two components, with $w_L+w_S=1$. We write $\zeta=Z\alpha<1$, $\gamma=\sqrt{1-\zeta^2}$ and $a=1/(m\zeta)$, the Bohr radius divided by $Z$.

For the ground state of a point nucleus,

$$X\psi_L=iu_0\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,\psi_L,\qquad u_0=\frac{\zeta}{1+\gamma}. \tag{2}$$

Since $(\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1$, it follows that

$$\frac{w_S}{w_L}=u_0^2=\frac{1-\gamma}{1+\gamma},\qquad w_L=\frac{1+\gamma}{2}.$$

## Where the assumption enters

For an $s_{1/2}$ state and a constant unit spinor $\chi$, put

$$\psi_L=\frac{g(r)}{\sqrt{4\pi}}\,\chi,\qquad \psi_S=\frac{if(r)}{\sqrt{4\pi}}\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,\chi .$$

Equation (1) becomes

$$f'+\frac{2f}{r}=(E-V-m)g,\qquad -g'=(E-V+m)f. \tag{3}$$

We take the ground state, with nodeless $g$, and define $u=f/g$. Then $X\psi_L=iu(r)\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,\psi_L$ for any spherical potential, and (3) gives the Riccati equation

$$u'=(E-V-m)-\frac{2u}{r}+(E-V+m)u^2. \tag{4}$$

The special feature of (2) is that $u$ is constant. Setting $u'=0$ in (4) requires

$$(1+u^2)\,V(r)=(E-m)+(E+m)u^2-\frac{2u}{r}$$

at every radius. Up to an additive constant, $V$ must therefore be proportional to $1/r$ all the way to the origin. **This is where the point nucleus enters.**

With $V=-\zeta/r$, the $1/r$ terms give $\zeta(1+u^2)=2u$, with roots $(1\mp\gamma)/\zeta$. The larger root leads through (3) to $g\propto r^{-\gamma-1}$ near the origin, and we reject it because its mean potential energy diverges. The smaller root is $u_0$. The constant terms then give $E_0=m\gamma$, and (3) gives $g\propto r^{\gamma-1}e^{-r/a}$. The normalised radial density $P=r^2(f^2+g^2)$ of this state is

$$P_0(r)=\frac{(2/a)^{2\gamma+1}}{\Gamma(2\gamma+1)}\,r^{2\gamma}e^{-2r/a}.$$

## Dropping the assumption

We model the nucleus as a uniformly charged sphere of radius $R$. By Gauss's law the potential energy is unchanged for $r\ge R$, and for $r<R$ it rises by

$$\delta V=\frac{\zeta}{r}-\frac{\zeta\,(3R^2-r^2)}{2R^3}.$$

We seek the leading correction under the premises $R/a\ll1$ and $\zeta^2\ln(a/R)\ll1$, which imply $\zeta^2\ll1$.

Insert $u=u_0+\delta u$ and $E=E_0+\delta E$ in (4). With $u_0(E_0+m)=1/a$ and $\zeta u_0=1-\gamma$,

$$\delta u'+\left(\frac{2\gamma}{r}-\frac{2}{a}\right)\delta u=(1+u_0^2)(\delta E-\delta V)+N, \tag{5}$$

$$N=(\delta E-\delta V)(2u_0\,\delta u+\delta u^2)+\left(E_0+m+\frac{\zeta}{r}\right)\delta u^2 .$$

We drop $N$, which is consistent with the solution found below. That solution has $\delta u$ of order $\zeta$ inside the nucleus, $\zeta R^2/r^2$ for $R<r\lesssim a$, and $\zeta R^2/a^2$ beyond. The first part of $N$ is thus smaller than the source term by a factor of order $\zeta^2$. The second part is smaller than $\delta u/r$ by a factor of order $R/a+\zeta^2$ or less for $r\lesssim a$, and smaller than $\delta u/a$ by one of order $(R/a)^2$ farther out.

The bracket on the left of (5) equals $P_0'/P_0$, so $P_0$ is an integrating factor. For $\delta u$ bounded at the origin,

$$P_0(r)\,\delta u(r)=(1+u_0^2)\int_0^r P_0(s)\,[\delta E-\delta V(s)]\,ds. \tag{6}$$

Under our premises we may set $u_0\simeq\zeta/2$, $1+u_0^2\simeq1$ and $P_0\simeq4r^2e^{-2r/a}/a^3$ in the correction terms. The logarithmic premise serves here, since $(r/a)^{2\gamma-2}\simeq\exp[\zeta^2\ln(a/r)]$.

### Energy

For $\delta u$ to stay bounded at infinity, the integral in (6) must vanish as $r\to\infty$. Hence

$$\delta E=\int_0^R P_0\,\delta V\,dr\simeq\frac{4}{a^3}\,\frac{\zeta R^2}{10}=\frac25\,m\zeta^2\left(\frac Ra\right)^2. \tag{7}$$

### Inside the nucleus

Here the exponential is 1 to leading order, and the $\delta E$ term in (6) is smaller than the $\delta V$ term by a factor of order $(R/a)^3$. Then $\delta u=-r^{-2}\int_0^r s^2\,\delta V\,ds$, which gives

$$\frac{u}{u_0}=\frac rR-\frac{r^3}{5R^3},\qquad r\le R. \tag{8}$$

The small component now vanishes linearly at the centre.

### Outside the nucleus

For $r\ge R$ the $\delta V$ integral is complete and equals $\delta E$, so (6) becomes $P_0\,\delta u=-\delta E\int_r^\infty P_0\,ds$. Integrating,

$$\frac{u}{u_0}=1-\frac{R^2}{5r^2}\left(1+\frac{2r}{a}+\frac{2r^2}{a^2}\right),\qquad r\ge R. \tag{9}$$

To leading order, (8) and (9) meet at $r=R$ with the value $4/5$. Together they give the function that replaces the constant $u_0$ in (2).

## The corrected weights

The small component carries the share $u^2/(1+u^2)$ of the density at each radius. Because $u_0$ is constant and both $P$ and $P_0$ integrate to one,

$$\delta w_S=\int_0^\infty P\left[\frac{u^2}{1+u^2}-\frac{u_0^2}{1+u_0^2}\right]dr .$$

The bracket vanishes with $\delta u$, so at leading order $P$ may be replaced by $P_0$. For small $\zeta$ the bracket is $\zeta\,\delta u+\delta u^2$. With $x=r/R$, the interior contributes

$$\delta w_S^{\rm in}=\zeta^2\left(\frac Ra\right)^3\int_0^1x^2\left[\left(x-\frac{x^3}{5}\right)^2-1\right]dx. \tag{10}$$

Outside, the $\delta u^2$ term is also of order $\zeta^2(R/a)^3$, and so is the change made by extending the linear term down to $r=0$. The leading contribution is one power of $R/a$ larger. With $y=r/a$,

$$\delta w_S=-\frac25\,\zeta^2\left(\frac Ra\right)^2\int_0^\infty e^{-2y}(1+2y+2y^2)\,dy=-\frac35\,\zeta^2\left(\frac Ra\right)^2. \tag{11}$$

Since $w_S\simeq\zeta^2/4$, the corrected results are

$$\boxed{\;w_L=\frac{1+\gamma}{2}+\frac35\,\zeta^2\left(\frac Ra\right)^2,\qquad \frac{w_S}{w_L}=\frac{1-\gamma}{1+\gamma}\left[1-\frac{12}{5}\left(\frac Ra\right)^2\right]\;}$$

The Hellmann–Feynman theorem gives a second route. The mass enters the Dirac Hamiltonian as $\beta m$, with $\beta=+1$ on the large component and $-1$ on the small one. For a normalised bound state, therefore, $w_L-w_S=\partial E/\partial m$ at fixed $\zeta$ and $R$. By (7), $\delta E=\tfrac25m^3\zeta^4R^2$, so $-2\,\delta w_S=3\,\delta E/m$, in agreement with (11).

## Size in hydrogen

Take $Z=1$ and an assumed model radius $R$ = 1 fm. The corrections below belong to this uniform-sphere model. The premises hold, with $R/a$ = 1.89 × 10⁻⁵ and $\zeta^2\ln(a/R)$ = 5.79 × 10⁻⁴.

For the point nucleus, $u_0$ = 0.00365 and $w_S$ = 1.33 × 10⁻⁵. Equations (8) and (9) give the local reduction of $u$:

| Radius | $1-u/u_0$ |
|---|---|
| $0$ | 1 |
| $R/2$ | 0.525 |
| $R$ | 0.200 |
| $2R$ | 0.0500 |
| $10R$ | 0.00200 |
| $a$ | 3.57 × 10⁻¹⁰ |

The integrated corrections, each proportional to $R^2$, are:

| Quantity | Change |
|---|---|
| Energy $E$ | 3.89 × 10⁻⁹ eV |
| Weight $w_L$ | 1.14 × 10⁻¹⁴ |
| Ratio $w_S/w_L$, relative change | −8.57 × 10⁻¹⁰ |

By (10), the nuclear interior supplies a fraction 5.86 × 10⁻⁶ of $\delta w_S$. The fraction of the integral in (11) that comes from $r>\rho a$ is $e^{-2\rho}(1+4\rho/3+2\rho^2/3)$, which equals one half at $\rho$ = 0.807. The weight is thus transferred over atomic distances, through the tail in (9).

In this model of hydrogen, the constant $u_0$ of (2) misses a change of order one in $X\psi_L$ at and inside the nuclear surface, while the norm ratio that follows from it is lowered by a fraction 8.57 × 10⁻¹⁰.